# Nucleation-Controlled Threshold Switching under Short Pulses

In a nucleation model of threshold switching, a thin amorphous chalcogenide layer between two electrodes becomes conducting when a nucleus of a conducting phase forms in it. The questions concern how the field needed for this depends on the pulse length.

**Data and conventions.** $E$ is the magnitude of the applied field, $t$ the length of a rectangular pulse, $T$ the absolute temperature and $k_B$ Boltzmann's constant. The nucleation barrier is $W(E)=B/E$ with $B=0.2$ eV MV/cm. Attempts to cross it are independent, and each lasts $\tau_0=0.1$ ps. This time belongs to the whole device and does not depend on field. The layer is $d=30$ nm thick and $T=300$ K, so $k_BT=0.02585$ eV. These are round model parameters. The threshold field $E_{th}(t)$ is the field at which $t$ equals the mean waiting time for nucleation.

### Part (a)

*An attempt succeeds with probability $p=e^{-W/k_BT}$. Find the mean waiting time $\tau$ and the probability that a pulse of length $t$ switches the device. What switching probability does the definition of threshold imply?*

**Answer.** The first success comes at attempt $m$ with probability $(1-p)^{m-1}p$. The mean number of attempts is therefore

$$\sum_{m=1}^{\infty}m(1-p)^{m-1}p=\frac{p}{[1-(1-p)]^2}=\frac1p ,$$

where the sum is the derivative of the geometric series. Each attempt lasts $\tau_0$, so

$$\tau=\frac{\tau_0}{p}=\tau_0\,e^{W/k_BT}.$$

A pulse contains $N=t/\tau_0$ attempts. The device stays off if all of them fail:

$$P(t)=1-(1-p)^N=1-e^{N\ln(1-p)} .$$

For $p\ll1$, $\ln(1-p)\approx-p$, and since $Np=t/\tau$,

$$P(t)\approx1-e^{-t/\tau}.$$

At $t=\tau$ this is $1-1/e\approx0.63$. The threshold is thus a statistical quantity: at this field about 37% of the pulses fail to switch the device.

### Part (b)

*Derive $E_{th}(t)$. Show that shortening the pulse from 1 µs to 1 ns multiplies the threshold field by 1.75, and find both fields and voltages. How does the threshold behave as $t$ approaches $\tau_0$?*

**Answer.** Setting $t=\tau$ and taking the logarithm gives

$$W(E_{th})=k_BT\ln\frac{t}{\tau_0}.$$

This is the barrier whose mean crossing time equals the pulse length. A shorter pulse needs a lower barrier, hence a higher field. With $W=B/E$,

$$E_{th}(t)=\frac{B}{k_BT\ln(t/\tau_0)} .$$

At equal temperature, $B$ and $k_BT$ cancel from the ratio:

$$\frac{E_{th}(1\ \text{ns})}{E_{th}(1\ \text{µs})}
=\frac{\ln(10^{-6}/10^{-13})}{\ln(10^{-9}/10^{-13})}
=\frac{7\ln10}{4\ln10}=\frac74=1.75 .$$

The field is multiplied by 1.75, which is an increase of 75%. A thousandfold change in time has this modest effect because time enters through a logarithm.

For the long pulse, $\ln(t/\tau_0)=16.118$, so

$$W=0.02585\times16.118=0.4167\ \text{eV},\qquad
E_{th}=\frac{0.2}{0.4167}=0.48\ \text{MV/cm}.$$

For the short pulse, $\ln(t/\tau_0)=9.2103$, so

$$W=0.2381\ \text{eV},\qquad E_{th}=\frac{0.2}{0.2381}=0.84\ \text{MV/cm}.$$

Since 1 MV/cm is 0.1 V/nm, the voltages across 30 nm are $0.048\times30=1.44$ V and $0.084\times30=2.52$ V.

Solving $1-(1-p)^N=1-1/e$ without the small-$p$ approximation gives a ratio of 1.74999. Even for the short pulse $N=10^4$, so the approximation costs almost nothing.

The relative sensitivity to pulse length follows by differentiation:

$$\frac{d\ln E_{th}}{d\ln t}=-\frac{1}{\ln(t/\tau_0)} .$$

It is $-0.062$ at 1 µs and $-0.109$ at 1 ns, so the threshold rises more steeply as pulses shorten. The formula diverges as $t\to\tau_0$, but it has failed before that point: the barrier is then comparable with $k_BT$, $p$ is not small, and crossing is no longer a rare event.

### Part (c)

*How does the ratio change if threshold means 50% switching, if $\tau_0$ is ten times shorter or longer, or if both pulses are applied at 358 K? What changes if the device has $M$ independent nucleation sites?*

**Answer.** For a required probability $P$, part (a) gives $t/\tau=\lambda$ with $\lambda=-\ln(1-P)$. Therefore $t/\tau_0$ is replaced by $t/(\lambda\tau_0)$. For $P=1/2$, $\lambda=\ln2$ and $-\ln\lambda=0.3665$, so the ratio is

$$\frac{16.118+0.3665}{9.2103+0.3665}=1.721 .$$

For $\tau_0=0.01$ ps the two logarithms span 8 and 5 decades, and the ratio is $8/5=1.6$. For $\tau_0=1$ ps they span 6 and 3 decades, and it is 2. The value 1.75 therefore depends on the attempt time, although it does not depend on $B$.

With $B$ and $\tau_0$ held fixed, heating both measurements to 358 K multiplies both fields by $300/358$. They become 0.402 and 0.704 MV/cm, and their ratio remains 1.75.

With $M$ sites, the device stays off only if all $MN$ attempts fail. The probability of this is $(1-p)^{MN}$, as for one site with attempt time $\tau_0/M$. The given 0.1 ps already includes this factor.

### Part (d)

*Model the nucleus as a conducting prolate spheroid of half-length $a$ and fixed equatorial radius $R\ll a$, aligned with the field, in a host of absolute permittivity $\varepsilon$. Its cost without field is $\gamma a$. Show that $W\propto1/E$ if a slowly varying logarithm is treated as constant. Compare with a spherical nucleus that has only an interface cost. You may use the fact that a uniformly polarized ellipsoid has a uniform internal field.*

**Answer.** *The cost.* The area of a slender spheroid with profile $r(z)=R\sqrt{1-z^2/a^2}$ is

$$2\pi\int_{-a}^{a}r\,dz=2\pi R\,\frac{\pi a}{2}=\pi^2Ra .$$

Its volume is $V=4\pi R^2a/3$. Interface and bulk energies are thus both linear in $a$ at fixed $R$, and $\gamma$ is their net sum per unit half-length.

*The depolarization factor.* Let the spheroid carry a polarization $\mathcal P$ relative to the host, and write its internal field as $-n\mathcal P/\varepsilon$. The surface charge per unit axial length is

$$-\mathcal P\frac{d(\pi r^2)}{dz}=\frac{2\pi\mathcal P R^2z}{a^2}.$$

Adding the axial fields of these charged rings at the centre gives

$$n=\frac{R^2}{a^2}\int_0^a\frac{z^2\,dz}{[z^2+r(z)^2]^{3/2}} .$$

Let $\eta^2=1-R^2/a^2$. Then $z^2+r^2=R^2+\eta^2z^2$, and the substitution $s=\eta z/R$ yields

$$n=\frac{R^2}{a^2\eta^3}\int_0^{\eta a/R}\frac{s^2ds}{(1+s^2)^{3/2}}
=\frac{R^2}{a^2\eta^3}\left[\ln\frac{a(1+\eta)}{R}-\eta\right].$$

The integrand has the antiderivative $\operatorname{arsinh}s-s/\sqrt{1+s^2}$, and $\sqrt{1+s^2}=a/R$ at the upper limit. For a slender needle $\eta\to1$ and

$$n\approx\frac{R^2}{a^2}L,\qquad L=\ln\frac{2a}{R}-1 .$$

*The field gain.* The total field in a conductor vanishes, so $E-n\mathcal P/\varepsilon=0$. The dipole moment is $\mathcal PV=\varepsilon VE/n$. At fixed electrode voltage, raising the field by $dE$ changes the free energy by $-\mathcal PV\,dE$. Integration from zero field gives

$$-\frac{\varepsilon VE^2}{2n}=-\frac{2\pi\varepsilon}{3L}E^2a^3\equiv-gE^2a^3 .$$

*The barrier.* Hence $F(a)=\gamma a-gE^2a^3$. With $g$ constant, $F'(a_*)=0$ gives $\gamma=3gE^2a_*^2$, or

$$a_*=\frac1E\sqrt{\frac{\gamma}{3g}} .$$

This is a maximum because $F''(a_*)=-6gE^2a_*<0$. Since $gE^2a_*^3=\gamma a_*/3$,

$$W=\gamma a_*-\frac{\gamma a_*}{3}=\frac23\gamma a_*
=\frac{2\gamma^{3/2}}{3\sqrt{3g}}\,\frac1E .$$

A stronger field makes a shorter needle critical, and the cost is proportional to its length.

*The sphere.* For radius $r$ and interface energy $\sigma$, $n=1/3$ and

$$F=4\pi\sigma r^2-2\pi\varepsilon E^2r^3 .$$

The maximum is at $r_*=4\sigma/(3\varepsilon E^2)$, where $W=4\pi\sigma r_*^2/3\propto E^{-4}$. The allowed barriers are still in the ratio 7 to 4, so the threshold ratio would be $(7/4)^{1/4}\approx1.15$. The inverse-field law thus depends on the shape allowed to the nucleus.

### Part (e)

*Take $R=0.5$ nm and relative permittivity 16. Choose $\gamma$ so that the barrier of the full spheroid, with its exact $n$, is 0.4167 eV at 0.48 MV/cm. Numerical maximization of $F$ then gives $\gamma=0.1359$ eV/nm and a short-pulse threshold of 0.7265 MV/cm. The critical full lengths are 10.1 nm for the long pulse and 5.97 nm for the short one. Explain the change in the ratio and judge the parameters.*

**Answer.** The ratio is now $0.7265/0.48=1.51$, about 14% below 1.75. The reason is the logarithm $L$. Because $g\propto1/L$, part (d) gives approximately $W\propto\sqrt L/E$. The half-lengths 5.05 and 2.985 nm give

$$L_{long}=\ln\frac{10.1}{0.5}-1=2.01,\qquad
L_{short}=\ln\frac{5.97}{0.5}-1=1.48 .$$

The estimated ratio is $1.75\sqrt{1.48/2.01}\approx1.50$, close to the numerical 1.51. The small difference remains because the estimate ignores the variation of $L$ in the condition $F'=0$ and uses the slender limit of $n$. Physically, a shorter needle has a smaller $L$ and gains more field energy than the constant-$g$ law assigns to it, so less extra field is needed.

Both needles fit inside the 30 nm layer, although the longer one spans a third of it, and image charges in the electrodes have been neglected. This matters little for a needle at mid-layer. A half needle standing on an electrode, however, would have half the barrier at the same $\gamma$ if its contact with the electrode cost no energy. If $\gamma$ were entirely interface energy, then

$$\sigma=\frac{\gamma}{\pi^2R}=\frac{0.1359}{\pi^2\times0.5}=0.0275\ \text{eV/nm}^2=4.4\ \text{mJ/m}^2 .$$

This is low beside the rough tens of mJ/m² expected for a solid interface. A favourable bulk energy could reduce the net $\gamma$, but a radius of 0.5 nm is also at the edge of a continuum description. The field at the needle tip is $E/n$, about 24 MV/cm for the long pulse and 17 MV/cm for the short one, where a constant permittivity is doubtful. The charge induced on each half, $\pi R^2\varepsilon E/n$, is only 1.7 and 1.2 elementary charges. The needle is therefore a formal model of the shape effect. The value of $\gamma$ is inferred from the chosen $B$ and is not a measured material constant.

### Part (f)

*Return to constant $g$. Let $a$ diffuse over the barrier with constant diffusion coefficient $D$, a reflecting end at $a=0$ and an absorbing end at $a=b$ well beyond the maximum. How does the prefactor of the waiting time depend on field, and what does this do to the ratio?*

**Answer.** Let $\Theta(a)$ be the mean time to reach $b$ from $a$. During $dt$ the mean displacement is $-DF'dt/k_BT$ and the mean square displacement is $2D\,dt$. Equating $\Theta(a)$ to $dt$ plus the mean remaining time gives

$$D\left(\Theta''-\frac{F'}{k_BT}\Theta'\right)=-1 .$$

Multiplication by $e^{-F/k_BT}$ turns the bracket into a total derivative:

$$\frac{d}{da}\left(e^{-F/k_BT}\Theta'\right)=-\frac1De^{-F/k_BT}.$$

Integrating twice with $\Theta'(0)=0$ and $\Theta(b)=0$,

$$\Theta(0)=\frac1D\int_0^b dy\,e^{F(y)/k_BT}\int_0^y dz\,e^{-F(z)/k_BT}.$$

For $W\gg k_BT$ the outer integral comes from the neighbourhood of $a_*$, where $F\approx W-\frac12c(y-a_*)^2$ with $c=6gE^2a_*$. The inner integral comes from small $z$, where $F\approx\gamma z$, and equals $k_BT/\gamma$. Thus

$$\tau\approx\frac{k_BT}{D\gamma}\sqrt{\frac{2\pi k_BT}{c}}\;e^{W/k_BT}.$$

Since $a_*\propto1/E$, $c\propto E$ and the prefactor varies as $E^{-1/2}$.

Let the prefactor be 0.1 ps at the long-pulse threshold, and let $\rho$ be the threshold ratio. The barrier falls from $16.118\,k_BT$ to $16.118\,k_BT/\rho$, while the waiting time must fall by $10^3$:

$$\ln10^3=16.118\left(1-\frac1\rho\right)+\frac12\ln\rho .$$

The solution is $\rho\approx1.70$, and numerical integration of the full double integral gives 1.703. Attempts become effectively faster at high field, so slightly less field is required. This correction is about 3%, much smaller than that of the needle shape. The prefactor of 0.1 ps is again a time for the whole device. With the $\gamma$ of part (e), a single site would need $D\approx0.03$ cm²/s to reach it, far above atomic diffusion in a liquid, so the value presupposes many sites. For $M$ equal sites the prefactor of each is $M$ times longer. The ratio is unchanged only if each site reaches steady nucleation in a time much shorter than the pulse. This fails for about 3000 sites with $D\approx10^{-5}$ cm²/s, or 1 nm²/ns: diffusion over the critical half-length of nearly 3 nm then takes several nanoseconds, longer than the short pulse. The delay raises the short-pulse threshold, and a time-dependent solution of this model gives a ratio of about 1.9 instead of 1.70.

### Part (g)

*Before switching, the current density at 300 K is $j_1=1000$ A/cm² at $E_1=0.48$ MV/cm and grows as $\exp[qs(E-E_1)/2k_BT_0]$, with $q$ the elementary charge, $s=3$ nm and $T_0=300$ K. It is thermally activated with energy $E_a=0.3$ eV. The thermal conductivity is $\kappa=0.2$ W/(m K), the heat capacity is $C=1.3$ J/(cm³ K), and the electrodes stay at 300 K. Estimate the effect of Joule heating for $W=B/E$ and constant $\tau_0$.*

**Answer.** In the steady state $\kappa\,d^2T/dx^2=-jE$. With $T=T_0$ at $x=0$ and $x=d$,

$$T-T_0=\frac{jE}{2\kappa}x(d-x),\qquad \Delta T_0=\frac{jEd^2}{8\kappa}$$

at mid-plane. For the long pulse, in SI units,

$$\Delta T_0=\frac{10^7\times4.8\times10^7\times(3\times10^{-8})^2}{8\times0.2}=0.27\ \text{K}.$$

At 0.84 MV/cm the field exponent is $0.036\times3/(2\times0.02585)=2.09$. The current density is then 8074 A/cm² and $\Delta T_0=3.8$ K.

Warming raises the current further. If the mid-plane temperature is used for the whole layer, which overestimates the heating, the rise $\Delta T$ obeys

$$\Delta T\exp\left[-\frac{E_a}{k_B}\left(\frac1{T_0}-\frac1{T_0+\Delta T}\right)\right]=\Delta T_0(E).$$

Solving this together with $B/E=k_B(T_0+\Delta T)\ln(t/\tau_0)$ gives 0.4795 MV/cm with a rise of 0.27 K for the long pulse, and 0.8286 MV/cm with 4.12 K for the short one. The ratio is 1.728. It agrees with part (b) once the temperatures differ:

$$\frac74\times\frac{300.27}{304.12}=1.728 .$$

The slowest thermal mode, $\sin(\pi x/d)$, decays in $d^2C/(\pi^2\kappa)=0.593$ ns. A 1 ns pulse lasts only 1.7 such times, so the steady state again overestimates its heating.

The left side of the equation for $\Delta T$ has a local maximum at the smaller root of $(T_0+\Delta T)^2=E_a\Delta T/k_B$, which is $\Delta T\approx32$ K. If $\Delta T_0$ exceeds the value there, the low-temperature steady solution disappears and the layer runs away thermally. The equation still has a formal solution at a rise of more than a million kelvin, but the model does not apply there. At a fixed field of 0.84 MV/cm, this happens in the model once the current density evaluated at 300 K is 2.74 times the assumed one, or about $2.2\times10^4$ A/cm². The heated layer then carries about three times this value. The limit assumes that $E_a$ does not depend on field. In field-assisted hopping $E_a$ falls as the field rises, and the limit is then higher, by up to about a factor of two for these parameters.

### Part (h)

*Set the model beside real phase-change cells. When may 1.75 be used in design?*

**Answer.** Layers of tens of nanometres, fields of some tenths of a MV/cm and voltages of one to a few volts are the rough regime of real cells. The assumed current density may be far too low for a small cell: 1 µA through 1000 nm² is already $10^5$ A/cm². That exceeds the steady runaway limit of part (g) at the short-pulse field, so a transient thermal calculation would replace the small correction found there. Nucleation is also not the sole candidate mechanism, since electronic instabilities can produce threshold switching too. Within the nucleation picture, the result of this example is sensitive to both the barrier law and the attempt time: the needle shape takes 1.75 to 1.51, and a tenfold change of $\tau_0$ takes it to 1.6 or 2. The corrections were each found with the others switched off and should not simply be multiplied.

The factor 1.75 may be used for rectangular pulses at equal temperature if threshold means 63% switching, $B/E$ has been verified over the whole field range, the effective attempt time is near 0.1 ps and independent of field, the delay before steady nucleation is much shorter than the pulse, and heating is small. A design usually needs more reliable switching: for 99% at both pulse lengths, the formula of part (c) gives a ratio of 1.90, and both fields are higher. Otherwise the ratio should be measured or computed for the device concerned. The numerical output lists the input parameters and the main results.

## Values computed for the example and the checks

```
Temperature: 300 K
Barrier constant B: 0.2 eV MV/cm
Attempt time: 0.1 ps
Long pulse: 1 us
Short pulse: 1 ns
Film thickness: 30 nm
Thermal energy kT: 0.02585 eV
ln(t/tau0), long: 16.118
ln(t/tau0), short: 9.2103
Barrier at threshold, long: 0.4167 eV
Barrier at threshold, short: 0.2381 eV
Threshold field, long: 0.48 MV/cm
Threshold field, short: 0.84 MV/cm
Threshold voltage, long: 1.44 V
Threshold voltage, short: 2.52 V
Field ratio from repeated attempts: 1.74999
Field ratio, 50% switching: 1.721
Field ratio, tau0 = 0.01 ps: 1.6
Field ratio, tau0 = 1 ps: 2
Threshold at 358 K, long: 0.4022 MV/cm
Threshold at 358 K, short: 0.7039 MV/cm
Field ratio at 358 K: 1.75
Field ratio, diffusion prefactor: 1.703
Needle radius: 0.5 nm
Relative permittivity: 16
Inferred line energy: 0.1359 eV/nm
Equivalent interface energy: 4.41 mJ/m2
Critical needle full length, long: 10.1 nm
Critical needle full length, short: 5.97 nm
Short threshold, exact needle: 0.7265 MV/cm
Field ratio, exact needle: 1.514
Current density at long threshold: 1000 A/cm2
Current density at short threshold: 8074 A/cm2
Hop distance: 3 nm
Conduction activation energy: 0.3 eV
Thermal conductivity: 0.2 W/(m K)
Heat capacity: 1.3 J/(cm3 K)
Thermal time: 0.593 ns
Heating at heated threshold, long: 0.272 K
Heating at heated threshold, short: 4.12 K
Heated threshold, long: 0.4795 MV/cm
Heated threshold, short: 0.8286 MV/cm
Field ratio with heating: 1.728
Current margin to runaway at unheated short threshold: 2.74
```
